QUESTION

A model memory oxide has its carrier sites on a simple cubic lattice. A small polaron hops between neighbouring sites at coincidences, the moments when both site energies are equal. All parameters are assumed: hopping barrier E_a = 0.2 eV, transfer integral V = 5 meV, mean phonon energy ħω = 10 meV and full phonon dispersion width W = 3 meV. The temperature is T = 300 K.

Let F be the probability density of a return coincidence one full period after a hop, divided by its value after full lattice relaxation. Let R be the factor by which early returns multiply the diffusion coefficient D. Predict the response, first by reasoning and then by calculation, when

(a) W is doubled;
(b) T is raised to 400 K;
(c) V is halved;
(d) the delay after the hop, already long, is quadrupled.

SOLUTION

Premises. The modes are classical and harmonic, with ω_q = ω + b(cos q₁ + cos q₂ + cos q₃) and b = W/(6ħ). Site-energy fluctuations have equal weight at every q. Hops follow the golden rule, to lowest order in V².

Return barrier. After the hop, let Y be the energy of the old site minus that of the new one. In equilibrium Y has mean 4E_a and variance 8E_a kT. Given Y = 0 at time zero, its mean at time t is 4E_a(1 − C) and its variance 8E_a kT(1 − C²), where C(t) is the normalised autocorrelation of Y. The Gaussian density at Y = 0 therefore contains the barrier

B = E_a(1 − C)/(1 + C).

Dividing by the relaxed density, for which C = 0, gives

F = (1 − C²)^(−1/2) exp{2C E_a/[(1 + C)kT]}.

For C ≥ 0, F increases with C.

Correlation. Y is a difference between neighbouring sites, so C is the average of (1 − cos q₁) cos ω_q t over the Brillouin zone. With z = bt and Bessel functions J₀, J₁, J₂ of z,

C = J₀²(J₀ cos ωt + J₁ sin ωt).

At full periods the sine vanishes and C = J₀³.

Diffusion. The relaxed hopping rate to one neighbour is

k = (V²/ħ)[π/(4E_a kT)]^(1/2) exp(−E_a/kT).

A hop straight onward is also made easier, because the new site has not yet relaxed. Its density ratio is F with C replaced by

C′ = J₀²[(J₀ − J₂)/2 · cos ωt + J₁ sin ωt].

The excess return probability is the return probability minus the onward one:

p = k ∫ [F(C) − F(C′)] dt.

The model counts early hops from one half to three halves of a period and takes later hops as isotropic. Sideways hops cancel by symmetry, so the mean next step is −p times the last one. If memory reaches back to the last hop alone, the step correlations sum to

R = 1 + 2 Σ (−p)ⁿ = (1 − p)/(1 + p), with n = 1, 2, 3, …

Here D is compared with its memory-free value at the same mean hop rate.

Starting values. After one period C = 0.928, B = 7.44 meV and F = 4620. The integral gives p = 0.0602 and R = 0.886.

(a) Dispersion width doubled

Reasoning: the modes dephase faster, so C after one period falls. The lattice has moved further from coincidence, B rises and F falls. Fewer early returns should bring R closer to 1.

Calculation: C = 0.738, B = 30.1 meV and F = 1060. The excess return probability drops to p = 0.0172, and R rises to 0.966.

(b) Temperature raised

Reasoning: C does not depend on T for classical harmonic modes, so B stays put. The relaxed barrier E_a is higher than B, so heating helps relaxed coincidences more than early ones. F must fall.

Calculation: B = 7.44 meV as before, while F falls to 717, which is 0.155 of its starting value.

(c) Transfer integral halved

Reasoning: V does not enter the lattice motion, so B and F are unchanged. The chance of using a coincidence scales as V², so p falls to one quarter and R rises.

Calculation: p = 0.0151 and R = 0.970. This concerns the correlation factor; the rate k itself also falls to one quarter.

(d) Long delay quadrupled

Reasoning: the formula for C implies |C| ≤ (J₀² + J₁²)^(3/2), which tends to (2/πz)^(3/2) at large z. The bound thus decays as t^(−3/2), and a fourfold delay reduces it to about 1/8. For small C, ln F ≈ 2C E_a/kT, so the bound on this leading term shrinks by the same factor.

Calculation: going from 40 to 160 periods lowers the bound on |C| from 0.0107 to 0.00140, a ratio of 0.131.

Result: (a) and (b) lower F, (c) leaves it unchanged, and (d) draws the bound on the leading term of ln F towards zero. In (a) and (c), R moves towards 1.